\section*{Comment on a Conductance Computed from a Constant Imaginary Potential}

\section{The argument under comment}

The argument concerns a clean one-dimensional wire in which carriers lose phase coherence at a uniform rate. Loss of phase coherence means that the amplitude of the coherent wave decays. A constant term $-i\eta$, with $\eta>0$, is therefore added to the Hamiltonian along the wire, the transmission probability $T$ is computed, and $G=(2e^2/h)T$ is quoted as the conductance. Since $T$ falls exponentially with length, the argument concludes that dephasing makes the resistance of a long wire grow exponentially.

The first step is sound: an imaginary potential does attenuate the coherent wave. My objection is to the step from the attenuated wave to the conductance. To judge it, one must ask where the missing carriers go, and what changes if they are put back.

I use the following model. Sites have spacing $a$ and are coupled by the matrix element $-J$, with $J>0$. The term $-i\eta$ acts on sites $1,\dots,N$, so $L=Na$. The rest of the chain forms two leads with $E=-2J\cos k$, where $0<k<\pi$ is the phase per site. There is no disorder and no magnetic field. Conductances are linear-response values at zero temperature, so only the Fermi energy $E$ matters; spin gives the factor 2.

\section{What the imaginary potential does to the current}

On a site of the wire,
\begin{equation}
i\hbar\dot\psi_n=-J(\psi_{n+1}+\psi_{n-1})-i\eta\psi_n .
\end{equation}
Multiply by $\psi_n^*$ and use $d|\psi_n|^2/dt=(2/\hbar)\,\mathrm{Im}(\psi_n^*\,i\hbar\dot\psi_n)$. With the bond current
\begin{equation}
I_{n,n+1}=\frac{2J}{\hbar}\,\mathrm{Im}(\psi_n^*\psi_{n+1})
\end{equation}
and $\mathrm{Im}(\psi_n^*\psi_{n-1})=-\mathrm{Im}(\psi_{n-1}^*\psi_n)$, this gives
\begin{equation}
\frac{d|\psi_n|^2}{dt}=I_{n-1,n}-I_{n,n+1}-\frac{2\eta}{\hbar}|\psi_n|^2 .
\end{equation}
In a stationary scattering state the left side vanishes, so
\begin{equation}
I_{n-1,n}-I_{n,n+1}=\frac{2\eta}{\hbar}|\psi_n|^2>0 .
\label{loss}
\end{equation}
Each site removes current. The model has a third exit besides the two leads, and the argument never says what is connected to it.

To find how much is removed, let a wave of unit amplitude arrive from the left:
\begin{equation}
\psi_n=e^{ik(n-1)}+r e^{-ik(n-1)},\qquad n\le1 .
\end{equation}
Then $\psi_1=1+r$, and
\begin{equation}
\psi_0=e^{-ik}+re^{ik}=e^{ik}\psi_1-2i\sin k .
\end{equation}
On the right the wave is outgoing, $\psi_{N+1}=e^{ik}\psi_N$. Inserting both relations into $(E+i\eta)\psi_n+J(\psi_{n+1}+\psi_{n-1})=0$ leaves $N$ equations $M\psi=s$. The matrix $M$ has diagonal $E+i\eta$, with $Je^{ik}$ added for each attached lead, and off-diagonal elements $J$. The only source is $s_1=2iJ\sin k=ig$, where $g=2J\sin k$. With $\mathcal G=M^{-1}$,
\begin{equation}
\psi_n=ig\,\mathcal G_{n1},\qquad r=ig\,\mathcal G_{11}-1 .
\end{equation}
The incident current is $g/\hbar$. The transmitted current is $g|\psi_N|^2/\hbar$, and site $n$ removes $2\eta|\psi_n|^2/\hbar$. Hence, with $R=|r|^2$,
\begin{equation}
T_{\rm abs}=g^2|\mathcal G_{N1}|^2,\qquad
1-R-T_{\rm abs}=\sum_{n=1}^{N}2\eta g|\mathcal G_{n1}|^2 .
\label{balance}
\end{equation}

\section{The exponential decay is real}

Define a complex phase per site by $E+i\eta=-2J\cos\theta$, $\theta=\kappa+i\beta$, with $0<\kappa<\pi$ and $\beta>0$. The imaginary part reads
\begin{equation}
\eta=2J\sin\kappa\sinh\beta .
\label{eta}
\end{equation}
Write $M=-JK$. The diagonal of $K$ is $2\cos\theta$, less $e^{ik}$ at each end, and its off-diagonal elements are $-1$. Without the end terms, the determinant of $m$ sites obeys
\begin{equation}
U_m=2\cos\theta\,U_{m-1}-U_{m-2},\qquad U_0=1,\quad U_{-1}=0,
\end{equation}
which is solved by $U_m=\sin[(m+1)\theta]/\sin\theta$. Expanding in the two end terms,
\begin{equation}
\det K=U_N-2e^{ik}U_{N-1}+e^{2ik}U_{N-2}.
\end{equation}
The corner cofactor is $(-1)^{N+1}(-1)^{N-1}=1$, so $|\mathcal G_{N1}|=1/(J|\det K|)$ and
\begin{equation}
T_{\rm abs}=\frac{4\sin^2k\,|\sin\theta|^2}
{|\sin[(N+1)\theta]-2e^{ik}\sin N\theta+e^{2ik}\sin[(N-1)\theta]|^2}.
\end{equation}
For $N\beta\gg1$, $\sin m\theta\simeq(i/2)e^{-im\theta}$. The expression inside the modulus becomes $(i/2)e^{-i(N+1)\theta}(1-e^{i(k+\theta)})^2$, and therefore
\begin{equation}
T_{\rm abs}\simeq C e^{-2\beta N},\qquad
C=\frac{16\sin^2k\,|\sin\theta|^2e^{-2\beta}}{|1-e^{i(k+\theta)}|^4}.
\end{equation}
The decay length is $\ell=a/(2\beta)$. The real part of the definition of $\theta$ reads $\cos\kappa\cosh\beta=\cos k$, so $\sin\kappa\simeq\sin k$ when $\beta\ll\sin k$. Equation~(\ref{eta}) then gives $\beta\simeq\eta/g$. The condition is $\eta\ll g\sin k=g^2/(2J)$, which near the band edges is stricter than $\eta\ll g$. The velocity is $v=(a/\hbar)\,dE/dk=ga/\hbar$, so $\ell\simeq\hbar v/(2\eta)$: the distance covered in the lifetime $\hbar/(2\eta)$.

The calculation in the argument is thus correct as a calculation of $T_{\rm abs}$. What remains is whether $T_{\rm abs}$ is the conductance of a wire with only two current-carrying contacts.

\section{Connecting the third exit}

The term $-i\eta$ can be produced by a real electrode. Attach to a site, through the matrix element $-t$, a half-infinite side chain with matrix element $-J_p$ and on-site energy $E$. Its end Green function obeys $g_s=1/(0-J_p^2g_s)$. The retarded root is $g_s=-i/J_p$, so eliminating the side chain adds $t^2g_s=-it^2/J_p$ to the site. Thus $\eta=t^2/J_p$.

This electrode also emits. Before it is coupled, a unit incoming wave in the side chain forms a standing wave with a node just beyond its end; its amplitude on the end site has modulus 2. It drives the wire with a source of modulus $2t$. The incident current is $2J_p/\hbar$, so a current $1/\hbar$ corresponds to a squared source $4t^2/(2J_p)=2\eta$. For the leads, squared source $g^2$ and current $g/\hbar$ give $g$. Let $\Gamma_i=2\eta$ for probes and $\Gamma_i=g$ for leads. A current $1/\hbar$ incident from contact $j$ then produces $|\psi_i|^2=\Gamma_j|\mathcal G_{ij}|^2$ at the site of contact $i$, and $\Gamma_i|\psi_i|^2/\hbar$ leaves there. For $i\ne j$,
\begin{equation}
T_{ij}=\Gamma_i\Gamma_j|\mathcal G_{ij}|^2,
\end{equation}
where the indices of $\mathcal G$ denote the sites to which the contacts are attached. Since $M$ is symmetric, $T_{ij}=T_{ji}$.

A filled incoming channel carries $dE/h$ carriers per unit time and spin. Let contact $i$ have potential $\mu_iV$, with $\mu_L=1$ and $\mu_R=0$. What it emits and does not take back reaches the other contacts, so the current it feeds into the wire is
\begin{equation}
I_i=\frac{2e^2}{h}V\sum_{j\ne i}T_{ij}(\mu_i-\mu_j).
\label{lb}
\end{equation}

The assumption hidden in the argument can now be named. An absorber emits nothing into the energy window between the lead potentials. It is a set of probes all held at $\mu_i=0$, the potential of the drain. Each probe then carries away $(2e^2/h)V\,T_{iL}$, which is the loss in Eq.~(\ref{balance}). The calculation describes a wire connected to the drain at every site. For $\eta\ll g^2/(2J)$, the current measured at the far end of a long wire is small because most of the current has left earlier; for $\eta\gg g^2/(2J)$, which near a band edge is reached while $\eta$ is still below $g$, a large part of the incident current is instead reflected at the entrance.

A scattering process inside an isolated wire changes the state of a carrier without removing it. In the probe description this requires $I_i=0$ at every probe:
\begin{equation}
\sum_{j\ne i}T_{ij}(\mu_i-\mu_j)=0 .
\label{zero}
\end{equation}
The potentials now adjust until each probe returns what it takes. The current into the right lead gives
\begin{equation}
T_{\rm eff}=T_{RL}+\sum_iT_{Ri}\mu_i,\qquad T_{RL}=T_{\rm abs}.
\label{teff}
\end{equation}
The Green function has not changed. The argument keeps the first term, from carriers that never entered a probe, and discards the rest.

One site shows the difference. With $E=-2J\cos k$,
\begin{equation}
M=E+i\eta+2Je^{ik}=i(g+\eta).
\end{equation}
By symmetry $\mu=1/2$. The absorber transmits $T_{\rm abs}=g^2/(g+\eta)^2$, whereas
\begin{equation}
T_{\rm eff}=\frac{g^2}{(g+\eta)^2}+\frac12\,\frac{2\eta g}{(g+\eta)^2}
=\frac{g}{g+\eta}.
\label{one}
\end{equation}
Thus $1/T_{\rm eff}=1+\eta/g$: one unit from the contacts and an addition $\eta/g$ from the site, small when $\eta\ll g$.

\section{How the resistance grows with length}

Far from both leads, $\mathcal G$ depends only on the separation $d$. The outgoing solution is $\mathcal G_d=Ae^{i\theta|d|}$. The equation at $d=0$ gives $A(-2J\cos\theta+2Je^{i\theta})=1$, hence $A=1/(2iJ\sin\theta)$. Between probes,
\begin{equation}
T_d=\frac{\eta^2}{J^2|\sin\theta|^2}\,\rho^{|d|},\qquad \rho=e^{-2\beta}.
\end{equation}
The zero-current condition (\ref{zero}) becomes
\begin{equation}
A_n\equiv\sum_m\rho^{|n-m|}\mu_m=\frac{1+\rho}{1-\rho}\,\mu_n ,
\label{conv}
\end{equation}
where the factor on the right is $\sum_m\rho^{|n-m|}$. The exponential kernel satisfies
\begin{equation}
A_{n+1}+A_{n-1}-(\rho+\rho^{-1})A_n=(\rho-\rho^{-1})\mu_n ,
\end{equation}
because the left side cancels for every $m\ne n$. Insert Eq.~(\ref{conv}), divide by $(1+\rho)/(1-\rho)$, and use
\begin{equation}
(\rho-\rho^{-1})\frac{1-\rho}{1+\rho}=-\frac{(1-\rho)^2}{\rho}=2-\rho-\rho^{-1}.
\end{equation}
The result is $\mu_{n+1}+\mu_{n-1}-2\mu_n=0$. The potential is linear in the interior.

Now cut the wire at a bond. The current through the cut is the total fed in by all contacts on its left; exchanges among those contacts cancel by symmetry. At separation $d$ there are $d$ pairs of probes on opposite sides, each with potential difference $-d\,\mu'$, where $\mu'=\mu_{n+1}-\mu_n$. Therefore
\begin{equation}
T_{\rm eff}=-D\mu',\qquad D=\sum_{d\ge1}d^2T_d .
\end{equation}
The sum follows from
\begin{equation}
\sum_{d\ge1}d^2\rho^d=\frac{\rho(1+\rho)}{(1-\rho)^3}=\frac{\cosh\beta}{4\sinh^3\beta},
\end{equation}
using $1+\rho=2e^{-\beta}\cosh\beta$ and $1-\rho=2e^{-\beta}\sinh\beta$. With Eq.~(\ref{eta}) and $|\sin\theta|^2=\sin^2\kappa+\sinh^2\beta$,
\begin{equation}
D=\coth\beta\,\frac{\sin^2\kappa}{\sin^2\kappa+\sinh^2\beta}.
\end{equation}

Near a lead the profile deviates from a straight line. Once the two end regions no longer influence each other, linearity makes each deviation proportional to $T_{\rm eff}$. The total drop is then $1=T_{\rm eff}(N/D+c)$, with $c$ independent of $N$, or
\begin{equation}
\frac1{T_{\rm eff}}=\frac ND+c\qquad(L\gg\ell,\ N\gg1).
\label{ohm}
\end{equation}
Each added site contributes the resistance $(h/2e^2)/D$. This is Ohmic growth plus a term independent of length, which at weak coupling is the contact term.

The law is not restricted to weak coupling. For $\eta\gg J$ and fixed $E$, one has $\kappa\to\pi/2$ and $\sinh\beta\simeq\eta/(2J)$, so $D\simeq4J^2/\eta^2$. This is transfer between neighbouring probes. The resistance per site is large, but the total still grows linearly. In this limit $c$ is only the intercept of the line and is negative: $N$ probes have $N-1$ links between them, so $c=-1/D$ plus terms of order $\eta/J$.

\section{The contact term at weak coupling}

For $\eta\ll g$ a single site reflects coherently with amplitude $g/(g+\eta)-1=-\eta/(g+\eta)$, hence with a probability of order $(\eta/g)^2$. Away from the band edges, reflections from successive sites differ in phase by $2k$ and do not build up. This suggests replacing each site by a reflectionless splitter that removes a fraction $\varepsilon=1-e^{-2\beta}$ of the flux in either direction.

Let the removed carriers return in equal parts to the two directions. A site then has $T_1=1-\varepsilon/2$ and $R_1=\varepsilon/2$. Two such elements in series, with probabilities summed over repeated reflections, transmit $T_{12}=T_1T_2/(1-R_1R_2)$. Since $R=1-T$,
\begin{equation}
\frac{1-T_{12}}{T_{12}}=\frac{T_1+T_2-2T_1T_2}{T_1T_2}
=\frac{R_1}{T_1}+\frac{R_2}{T_2}.
\end{equation}
The ratios $R/T$ add. One site contributes $\varepsilon/(2-\varepsilon)=\tanh\beta$, so
\begin{equation}
T_{\rm eff}=\frac1{1+N\tanh\beta}\simeq\frac1{1+L/(2\ell)} .
\label{weak}
\end{equation}
The contact term is $c=1$ in the splitter model. For the chain this is the estimate for $\eta\ll g^2/(2J)$, in line with Eq.~(\ref{one}); near a band edge $\eta\ll g$ alone is not enough. For $\eta\ll g^2/(2J)$, a short wire, $L\ll\ell$, retains the contact resistance $h/2e^2$, and Ohmic growth dominates for $L\gg2\ell$.

\section{A qualification in the other direction}

It would be equally wrong to conclude that dephasing by itself gives a clean wire an Ohmic resistance. Give each splitter separate probes for the two directions of motion, and let each probe return carriers to the direction from which it took them. The coherent part still decays as $e^{-2\beta N}$, and current is still conserved. But each site now passes $1-\varepsilon+\varepsilon=1$ of the flux, so $T=1$ for any $N$. In the splitter model, reinjection restores conservation and randomized direction supplies the resistance $\tanh\beta$ per site. The chain has $1/D=\tanh\beta\,(1+\sinh^2\beta/\sin^2\kappa)$, which reduces to this value for $\sinh\beta\ll\sin\kappa$. At weak coupling the resistance in Eq.~(\ref{ohm}) therefore arises because the probes randomize the direction of motion as well as the phase; at stronger coupling $1/D$ exceeds the splitter value, and the reflectionless picture no longer accounts for all of it. Whether ordinary probes suit a given wire depends on whether its scattering relaxes momentum.

\section{Numbers for one wire}

Take the round values $J=1$~eV, $E=-1$~eV, $\eta=0.05$~eV and $a=0.5$~nm, which represent no particular material. Then $g=1.732$~eV and $\beta=0.02886$, so $\ell=0.5/(2\times0.02886)=8.66$~nm. The formula for $D$ gives $34.62$ sites, and the resistance per site is $12.906/34.62=0.3728$~k$\Omega$. The two calculations give

\begin{center}
\begin{tabular}{rrccr}
$N$ & $L$ (nm) & $T_{\rm abs}$ & $T_{\rm eff}$ & $h/(2e^2T_{\rm eff})$ (k$\Omega$)\\
10 & 5 & $0.562$ & 0.7759 & 16.63\\
40 & 20 & $0.0994$ & 0.4640 & 27.82\\
160 & 80 & $9.76\times10^{-5}$ & 0.1779 & 72.55\\
320 & 160 & $9.52\times10^{-9}$ & 0.0976 & 132.20
\end{tabular}
\end{center}

For $N=160$ the absorber reflects $2.8\times10^{-4}$ of the incident current and absorbs $0.9996$ of it. With $2e^2/h=77.48~\mu$S, the current entering on the left would give a conductance of $77.46~\mu$S, and the current leaving on the right
\begin{equation}
77.48~\mu{\rm S}\times9.76\times10^{-5}=7.56~{\rm nS}.
\end{equation}
A two-terminal conductance cannot have two values. With zero-current probes, the first and last bonds carry the same current, $T_{\rm eff}=0.1779$, and the conductance is $13.78~\mu$S. Carriers that never entered a probe make up $9.76\times10^{-5}/0.1779=5.5\times10^{-4}$ of that current.

Equation~(\ref{ohm}) reproduces the resistance: $160/34.622+1.0001=5.6214$, and $5.6214\times12.9064=72.55$~k$\Omega$. Doubling the length from 80 to 160~nm adds $160\times0.3728=59.65$~k$\Omega$, whereas $T_{\rm abs}$ falls by a factor of about $10^4$. At $N=160$ the first and last probes sit at $0.910$ and $0.090$ of the bias. About $0.09$ is therefore dropped at each contact, close to $T_{\rm eff}/2$, and the remaining $0.82$ along the wire.

The computed contact term is $c=1.00007$ at $\eta=0.05$~eV and $1.00027$ at $0.10$~eV. Its excess over one falls by nearly a factor of four when $\eta$ is halved. This is compatible with a quadratic correction, though two values do not establish the power. The excess is not positive in general: $c$ falls below one at larger $\eta$, and sooner near a band edge. At $\eta=0.8$~eV, well outside weak coupling, the computed slope of $1/T_{\rm eff}$ is $0.5145$ per site, equal to $1/D$ to the digits shown.

Forty splitters with the same $\beta$ as in the table transmit $0.0994$ if the removed carriers are lost, $0.4642$ if they return with random direction, and $1.0000$ if they return with their direction preserved. The attenuation of the coherent part is the same in all three cases. The numerical check checks these results by matrix inversion, bond currents and explicit splitter matrices.

\section{Recommendation}

The exponential law should be kept, but as a statement about $T_{RL}$, the probability of crossing the wire without entering a probe. The claim about resistance should be withdrawn. To obtain a conductance, the argument must add the reinjected current in Eq.~(\ref{teff}) and state whether reinjection randomizes the direction of motion. If carriers really do leave the wire, the imaginary potential may stay, but the currents at the two ends must then be reported separately, together with the potential of the electrode that collects the difference.

\section*{Numbers as computed}
\begin{verbatim}
J = 1.00 eV, E = -1.00 eV, eta = 0.050 eV
site spacing a = 0.50 nm
lead phase per site k = 1.04720 rad
lead broadening g = 1.73205 eV
kappa = 1.047438 rad, beta = 0.028860 per site
velocity = 1.3157e+06 m/s
lifetime hbar/(2 eta) = 6.5821 fs
decay length a/(2 beta) = 8.6627 nm
weak estimate hbar v/(2 eta) = 8.6603 nm
absorber prefactor C = 1.000555 (dimensionless)
one site: T_abs = 0.944672, T_eff = 0.971942
2e^2/h = 77.4809 microsiemens
h/(2e^2) = 12.9064 kilo-ohm
N, L (nm), T_abs, T_eff, weak formula, R with probes (kilo-ohm)
  10    5.0 5.6187e-01 0.775910 0.776087 16.634
  40   20.0 9.9442e-02 0.463959 0.464240 27.818
 160   80.0 9.7614e-05 0.177891 0.178055 72.552
 320  160.0 9.5233e-09 0.097630 0.097728 132.198
C exp(-2 beta N) at N = 320: 9.5233e-09
N = 160, reflected by absorber: 2.7758e-04
N = 160, absorbed fraction: 0.999625
absorber, first and last bond current: 0.943653, 1.0325e-04 (units of T)
probes, first and last bond current: 0.177891, 0.177891 (units of T)
N = 160, first and last probe potential: 0.909740, 0.090260 (fraction of bias)
D = 34.62180 sites, coth(beta) = 34.66025 sites
measured resistance slope = 0.0288835 per site
formula 1/D = 0.0288835 per site
resistance per site = 0.37278 kilo-ohm
contact term c at eta = 0.05 eV: 1.0000687
contact term c at eta = 0.10 eV: 1.0002666
eta = 0.8 eV: slope = 0.514522, 1/D = 0.514522 per site
splitters: N = 40, removed per site = 0.056085
splitters, carriers lost: T = 0.099384
splitters, direction randomized: T = 0.464240
splitters, direction preserved: T = 1.000000
\end{verbatim}
